# Fluorocarbon film surface energy from two contact angles by Owens-Wendt analysis: test program

```python
"""
Result under test: water at 110 deg and diiodomethane (DIM) at 90 deg give,
in the Owens-Wendt model, a film surface energy near 14 mJ/m2.
gamma_L = liquid surface energy, split into dispersive d and polar p parts;
s, p = square roots of the film's dispersive and polar parts;
W = gamma_L*(1+cos(theta)) = work of adhesion. Energies per area in mJ/m2.
Drop lengths are in mm, so drop energies are in nJ.
Independent road: minimize the full energy of a drop under gravity.
"""
import numpy as np
from scipy.constants import g, e
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve, minimize_scalar

WATER, WATER_D, WATER_P = 72.8, 21.8, 51.0
DIM = 50.8
RHO_WATER, RHO_DIM = 998.0, 3320.0       # kg/m3
VOLUME = 2.0                           # mm3 = microlitre
angle_w, angle_d = np.radians([110.0, 90.0])


def film_roots(theta_w, theta_d):
    s = np.sqrt(DIM) * (1 + np.cos(theta_d)) / 2
    p = (WATER * (1 + np.cos(theta_w)) / 2
         - s * np.sqrt(WATER_D)) / np.sqrt(WATER_P)
    return s, p


def film_total(theta_w, theta_d):
    s, p = film_roots(theta_w, theta_d)
    return s**2 + p**2


def general_fit(theta_w=angle_w, theta_d=angle_d, disp=(WATER_D, DIM),
                polar=(WATER_P, 0.0), factor=1.0, pressure=0.0):
    """Two-liquid linear solution, with optional changes of the model."""
    disp, polar = np.array(disp), np.array(polar)
    work = (disp + polar) * (1 + np.cos([theta_w, theta_d])) + pressure
    matrix = 2 * np.column_stack([factor * np.sqrt(disp), np.sqrt(polar)])
    roots = np.linalg.solve(matrix, work)
    assert np.all(roots >= 0)
    return roots**2


def profile(apex_radius, theta, cap):
    """Young-Laplace drop; cap = density*g/gamma in 1/mm2."""
    def slope(phi, y):
        x, z = y[0], y[1]
        curvature = 2 / apex_radius + cap * z - np.sin(phi) / x
        dz = np.sin(phi) / curvature
        dv = np.pi * x**2 * dz
        return [np.cos(phi) / curvature, dz, dv,
                2 * np.pi * x / curvature, z * dv]
    start = 1e-4
    y0 = [apex_radius * np.sin(start), apex_radius * (1 - np.cos(start)),
          0.0, np.pi * (apex_radius * start)**2, 0.0]
    result = solve_ivp(slope, (start, theta), y0, method="DOP853",
                       rtol=1e-9, atol=1e-12)
    assert result.success
    return result.y[:, -1]


def drop(theta, cap):
    radius = brentq(lambda b: profile(b, theta, cap)[2] - VOLUME,
                    0.3, 8.0, xtol=1e-11)
    return radius, profile(radius, theta, cap)


def capillary(density, gamma):
    return density * g / (gamma * 1e-3) * 1e-6


def minimum_angle(gamma, density, wet_energy, roughness=1.0):
    """Edge angle of least energy; wet_energy = gamma_SL - gamma_S."""
    cap = capillary(density, gamma)

    def energy(theta):
        _, (a, h, volume, area, moment) = drop(theta, cap)
        gravity = gamma * cap * (h * volume - moment)
        return gamma * area + roughness * wet_energy * np.pi * a**2 + gravity
    found = minimize_scalar(energy, bounds=np.radians([50, 150]),
                            method="bounded", options={"xatol": 1e-5})
    assert found.success
    return found.x


# Main solution and interfacial energies
s, p = film_roots(angle_w, angle_d)
gd, gp = s**2, p**2
total = gd + gp
assert s > 0 and p > 0
assert np.allclose(general_fit(), [gd, gp], rtol=1e-11)
assert abs(total - 14) < 0.5
work_w = WATER * (1 + np.cos(angle_w))
work_d = DIM * (1 + np.cos(angle_d))
sl_w = (total + WATER - 2 * np.sqrt(gd * WATER_D)
        - 2 * np.sqrt(gp * WATER_P))
sl_d = total + DIM - 2 * np.sqrt(gd * DIM)

# Full drop-energy minimization must return the supplied angles
back_w = minimum_angle(WATER, RHO_WATER, sl_w - total)
back_d = minimum_angle(DIM, RHO_DIM, sl_d - total)
assert abs(np.degrees(back_w - angle_w)) < 0.05
assert abs(np.degrees(back_d - angle_d)) < 0.05

# Wenzel law and a prediction for a third, nonpolar liquid
rough = 1.05
rough_angle = minimum_angle(WATER, RHO_WATER, sl_w - total, rough)
assert abs(np.degrees(rough_angle
                      - np.arccos(rough * np.cos(angle_w)))) < 0.05
HEX, RHO_HEX = 27.5, 770.0
hex_angle = np.arccos(2 * np.sqrt(gd / HEX) - 1)
hex_wet = HEX - 2 * np.sqrt(gd * HEX)
assert abs(np.degrees(minimum_angle(HEX, RHO_HEX, hex_wet)
                      - hex_angle)) < 0.05

# Largest water angle for which the polar square root is non-negative
limit_w = np.arccos(2 * s * np.sqrt(WATER_D) / WATER - 1)
assert film_roots(limit_w - 0.01, angle_d)[1] > 0
assert film_roots(limit_w + 0.01, angle_d)[1] < 0

# Analytic sensitivities against differences and random angle errors
slope_d = -np.sqrt(DIM) * np.sin(angle_d) * (
    s - p * np.sqrt(WATER_D / WATER_P))
slope_w = -p * WATER * np.sin(angle_w) / np.sqrt(WATER_P)
step = 1e-5
num_d = (film_total(angle_w, angle_d + step)
         - film_total(angle_w, angle_d - step)) / (2 * step)
num_w = (film_total(angle_w + step, angle_d)
         - film_total(angle_w - step, angle_d)) / (2 * step)
assert np.allclose([slope_d, slope_w], [num_d, num_w], rtol=1e-6)
angle_error = np.radians(2.0)
spread = angle_error * np.hypot(slope_d, slope_w)
rng = np.random.default_rng(12)
noise = rng.normal(0, angle_error, (2, 200000))
sampled = np.std(film_total(angle_w + noise[0], angle_d + noise[1]))
assert abs(sampled / spread - 1) < 0.03   # includes weak nonlinearity


# Pair attraction summed over half-spaces, with unit C and densities
def half_space_energy(gap):
    def plane(z):
        return quad(lambda t: 2 * np.pi * t * z**2
                    / (z**2 * t**2 + z**2)**3, 0, np.inf)[0]
    return quad(lambda z: (z - gap) * plane(z), gap, np.inf)[0]


for gap in (1.0, 3.0):
    assert abs(half_space_energy(gap) / (np.pi / (12 * gap**2)) - 1) < 1e-5


# London coefficients from imaginary-frequency polarizabilities
def c6(w1, w2):
    return 3 / np.pi * quad(lambda w: 1 / (1 + (w / w1)**2)
                            / (1 + (w / w2)**2), 0, np.inf)[0]


w_liquid, w_film = 0.35, 0.50
mix = c6(w_liquid, w_film) / np.sqrt(
    c6(w_liquid, w_liquid) * c6(w_film, w_film))
assert abs(mix - 2 * np.sqrt(w_liquid * w_film)
           / (w_liquid + w_film)) < 1e-8

# Changes of liquid table, combining rule and neglected conditions
polar_dim = general_fit(disp=(WATER_D, 48.5), polar=(WATER_P, 2.3))


def harmonic_residual(v):
    d, q = v
    return [4 * d * DIM / (d + DIM) - work_d,
            4 * d * WATER_D / (d + WATER_D)
            + 4 * q * WATER_P / (q + WATER_P) - work_w]


harmonic = fsolve(harmonic_residual, [15.0, 2.0])
assert np.max(np.abs(harmonic_residual(harmonic))) < 1e-7
assert np.all(harmonic > 0)
smooth_w = np.arccos(np.cos(angle_w) / rough)
smooth_d = np.arccos(np.cos(angle_d) / rough)
rough_total = sum(general_fit(smooth_w, smooth_d))
pressure_total = sum(general_fit(pressure=1.0))
warming, drop_w, drop_d = 5.0, 0.15, 0.14
scale_w = 1 - warming * drop_w / WATER
scale_d = 1 - warming * drop_d / DIM
warm_total = sum(general_fit(disp=(WATER_D * scale_w, DIM * scale_d),
                             polar=(WATER_P * scale_w, 0.0)))
mix_total = sum(general_fit(factor=mix))

# Substrate below the film: five times the film's attraction to the liquid
contact_gap, thickness, strength = 0.165, 50.0, 5.0
substrate = (strength - 1) * half_space_energy(
    (contact_gap + thickness) / contact_gap) / half_space_energy(1.0)
thin_limit = contact_gap * (np.sqrt((strength - 1) / 0.01) - 1)
assert substrate < 1e-4

# Gravity bias of the spherical-cap height-and-width reading
apparent = []
for theta, gamma, density in ((angle_w, WATER, RHO_WATER),
                              (angle_d, DIM, RHO_DIM)):
    cap = capillary(density, gamma)
    b, (a, h, volume, area, moment) = drop(theta, cap)
    upward = np.pi * a**2 * (2 / b + cap * h)
    downward = 2 * np.pi * a * np.sin(theta) + cap * volume
    assert abs(upward / downward - 1) < 1e-6
    apparent.append(2 * np.arctan(h / a))
    _, free = drop(theta, 0.0)
    assert abs(2 * np.arctan(free[1] / free[0]) - theta) < 1e-6
    assert apparent[-1] < theta
cap_total = sum(general_fit(*apparent))

print("INPUTS")
print(f"Water angle: {np.degrees(angle_w):.1f} deg")
print(f"DIM angle: {np.degrees(angle_d):.1f} deg")
print(f"Water total, d, p: {WATER:.1f}, {WATER_D:.1f}, {WATER_P:.1f} mJ/m2")
print(f"DIM total, all d: {DIM:.1f} mJ/m2")
print("SOLUTION")
print(f"cos(water angle): {np.cos(angle_w):.5f}")
print(f"Work of adhesion, water: {work_w:.3f} mJ/m2")
print(f"Work of adhesion, DIM: {work_d:.3f} mJ/m2")
print(f"Root s: {s:.4f} (mJ/m2)^(1/2)")
print(f"Root p: {p:.4f} (mJ/m2)^(1/2)")
print(f"Film dispersive part: {gd:.3f} mJ/m2")
print(f"Film polar part: {gp:.3f} mJ/m2")
print(f"Film surface energy: {total:.3f} mJ/m2")
print(f"Same in eV/nm2: {total * 1e-3 * 1e-18 / e:.4f} eV/nm2")
print(f"Polar share: {100 * gp / total:.1f} %")
print(f"Film-water interface: {sl_w:.3f} mJ/m2")
print(f"Film-DIM interface: {sl_d:.3f} mJ/m2")
print(f"Largest allowed water angle: {np.degrees(limit_w):.1f} deg")
print("DROP-ENERGY CHECK")
print(f"Drop volume: {VOLUME:.1f} microlitre")
print(f"Densities water, DIM: {RHO_WATER:.0f}, {RHO_DIM:.0f} kg/m3")
print(f"Minimum-energy angle, water: {np.degrees(back_w):.2f} deg")
print(f"Minimum-energy angle, DIM: {np.degrees(back_d):.2f} deg")
print(f"Hexadecane surface energy, density: {HEX:.1f} mJ/m2, {RHO_HEX:.0f} kg/m3")
print(f"Predicted hexadecane angle: {np.degrees(hex_angle):.1f} deg")
print("SENSITIVITY OF FILM SURFACE ENERGY")
print(f"Slope with water angle: {np.radians(slope_w):.3f} mJ/m2 per deg")
print(f"Slope with DIM angle: {np.radians(slope_d):.3f} mJ/m2 per deg")
print(f"Spread for 2 deg errors: {spread:.2f} mJ/m2")
print(f"Sampled spread: {sampled:.2f} mJ/m2")
print(f"DIM split 48.5 + 2.3: {sum(polar_dim):.2f} mJ/m2")
print(f"Harmonic d, p: {harmonic[0]:.2f}, {harmonic[1]:.2f} mJ/m2")
print(f"Harmonic total: {sum(harmonic):.2f} mJ/m2")
print(f"Roughness ratio: {rough:.2f}")
print(f"Smooth-surface water angle: {np.degrees(smooth_w):.2f} deg")
print(f"Total after roughness correction: {rough_total:.2f} mJ/m2")
print(f"Total with 1 mJ/m2 film pressure: {pressure_total:.2f} mJ/m2")
print(f"Liquid slopes water, DIM: {-drop_w:.2f}, {-drop_d:.2f} mJ/m2/K")
print(f"Total with liquids {warming:.0f} K warmer: {warm_total:.2f} mJ/m2")
print(f"Assumed oscillators (not fitted to these materials) liquid, film: {w_liquid:.2f}, {w_film:.2f} hartree")
print(f"C12/sqrt(C11*C22): {mix:.4f}")
print(f"Total with this mixing factor: {mix_total:.2f} mJ/m2")
print(f"Film thickness, contact gap: {thickness:.0f}, {contact_gap:.3f} nm")
print(f"Substrate/film attraction ratio: {strength:.0f}")
print(f"Substrate change of dispersive W: {100 * substrate:.4f} %")
print(f"Thickness for 1 % change: {thin_limit:.1f} nm")
print(f"Height-width angle, water: {np.degrees(apparent[0]):.2f} deg")
print(f"Height-width angle, DIM: {np.degrees(apparent[1]):.2f} deg")
print(f"Total from height-width angles: {cap_total:.2f} mJ/m2")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS
Water angle: 110.0 deg
DIM angle: 90.0 deg
Water total, d, p: 72.8, 21.8, 51.0 mJ/m2
DIM total, all d: 50.8 mJ/m2
SOLUTION
cos(water angle): -0.34202
Work of adhesion, water: 47.901 mJ/m2
Work of adhesion, DIM: 50.800 mJ/m2
Root s: 3.5637 (mJ/m2)^(1/2)
Root p: 1.0238 (mJ/m2)^(1/2)
Film dispersive part: 12.700 mJ/m2
Film polar part: 1.048 mJ/m2
Film surface energy: 13.748 mJ/m2
Same in eV/nm2: 0.0858 eV/nm2
Polar share: 7.6 %
Film-water interface: 38.647 mJ/m2
Film-DIM interface: 13.748 mJ/m2
Largest allowed water angle: 122.9 deg
DROP-ENERGY CHECK
Drop volume: 2.0 microlitre
Densities water, DIM: 998, 3320 kg/m3
Minimum-energy angle, water: 110.00 deg
Minimum-energy angle, DIM: 90.00 deg
Hexadecane surface energy, density: 27.5 mJ/m2, 770 kg/m3
Predicted hexadecane angle: 69.0 deg
SENSITIVITY OF FILM SURFACE ENERGY
Slope with water angle: -0.171 mJ/m2 per deg
Slope with DIM angle: -0.360 mJ/m2 per deg
Spread for 2 deg errors: 0.80 mJ/m2
Sampled spread: 0.80 mJ/m2
DIM split 48.5 + 2.3: 12.84 mJ/m2
Harmonic d, p: 16.93, 2.57 mJ/m2
Harmonic total: 19.50 mJ/m2
Roughness ratio: 1.05
Smooth-surface water angle: 109.01 deg
Total after roughness correction: 13.93 mJ/m2
Total with 1 mJ/m2 film pressure: 14.30 mJ/m2
Liquid slopes water, DIM: -0.15, -0.14 mJ/m2/K
Total with liquids 5 K warmer: 13.57 mJ/m2
Assumed oscillators (not fitted to these materials) liquid, film: 0.35, 0.50 hartree
C12/sqrt(C11*C22): 0.9843
Total with this mixing factor: 14.16 mJ/m2
Film thickness, contact gap: 50, 0.165 nm
Substrate/film attraction ratio: 5
Substrate change of dispersive W: 0.0043 %
Thickness for 1 % change: 3.1 nm
Height-width angle, water: 107.68 deg
Height-width angle, DIM: 82.69 deg
Total from height-width angles: 16.99 mJ/m2
ALL CHECKS PASSED
```
